# The Humphrey–Linke Energy and the Carnot Limit of Thermoelectric Transport: a numerical check

```python
"""
Result under test: reservoirs H (hot) and C (cold) have equal Fermi occupation
only at E0 = (mu_C T_H - mu_H T_C)/(T_H - T_C).  Between fixed
reservoirs, an elastic conductor approaches
Carnot efficiency only when its net electron exchange concentrates at E0, and
its power then vanishes.
Symbols: mu = electrochemical potential (meV), T = temperature (K),
g = f_H - f_C, N = integral of tau*g, X = integral of tau*(E-E0)*g,
tau = transmission, Delta = mu_C - mu_H, A = E0 - mu_H.
Positive flow runs from H to C.  Energies are in meV unless stated otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

MEV = 1e-3 * const.e
KB = const.k / MEV
T_H, T_C, MU_H, MU_C = 2.0, 1.0, 0.0, 0.2


def occupation(E, mu, T):
    return expit(-(E - mu) / (KB * T))


def equal_energy(th, tc, mh, mc):
    return (mc * th - mh * tc) / (th - tc)


E0 = equal_energy(T_H, T_C, MU_H, MU_C)
DELTA = MU_C - MU_H
A = E0 - MU_H
CARNOT = 1 - T_C / T_H
BETA_H, BETA_C = 1 / (KB * T_H), 1 / (KB * T_C)


def g(E):
    return occupation(E, MU_H, T_H) - occupation(E, MU_C, T_C)


def flows(E, weight):
    """Return N, heat leaving H, heat entering C, and X."""
    net = weight * g(E)
    return (net.sum(), (net * (E - MU_H)).sum(),
            (net * (E - MU_C)).sum(), (net * (E - E0)).sum())


NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def box(offset, width):
    return flows(E0 + offset + width * NODES / 2, width * WEIGHTS / 2)


def lorentzian(offset, gamma):
    """Resonance of peak transmission 1 and full width gamma."""
    limit = np.arcsinh(2 * 12.0 / gamma)
    u = np.linspace(-limit, limit, 6001)
    E = E0 + offset + gamma / 2 * np.sinh(u)
    return flows(E, gamma / 2 / np.cosh(u) * (u[1] - u[0]))


def best_offset(filter_flows, width):
    """Maximise N/X, which is equivalent to maximising efficiency."""
    def objective(log_offset):
        n, _, _, x = filter_flows(np.exp(log_offset), width)
        return -n / x
    found = minimize_scalar(objective, bounds=(np.log(1e-6), np.log(0.3)),
                            method="bounded", options={"xatol": 1e-8})
    return np.exp(found.x)


# Equal occupation: search the Fermi functions directly for every crossing.
for th, tc, mh, mc in [(2, 1, 0, 0.2), (3, 1, 0, -0.15),
                       (4, 3, 0.1, 0.15), (300, 250, 0, 10)]:
    def difference(E):
        return occupation(E, mh, th) - occupation(E, mc, tc)
    grid = (mh + mc) / 2 + KB * th * np.linspace(-14.3, 15.1, 2003)
    signs = np.sign(difference(grid))
    crossings = np.flatnonzero(np.diff(signs) != 0)
    assert len(crossings) == 1
    j = crossings[0]
    root = brentq(difference, grid[j], grid[j + 1], xtol=1e-13)
    assert abs(root - equal_energy(th, tc, mh, mc)) < 1e-9 * KB * th
    assert signs[0] < 0 < signs[-1]

# Random transmissions: second law, efficiency formula and necessity bound.
rng = np.random.default_rng(4)
edges = np.linspace(-1, 3, 41)
half = (edges[1] - edges[0]) / 2
centres = (edges[1:] + edges[:-1]) / 2
E_all = (centres[:, None] + half * NODES).ravel()
generators = 0
for trial in range(200):
    tau = rng.random(40) ** 6 * (centres > rng.uniform(-0.2, 1.0))
    weight = (tau[:, None] * half * WEIGHTS).ravel()
    n, qh, qc, x = flows(E_all, weight)
    entropy = qc / T_C - qh / T_H
    assert entropy > 0
    assert np.isclose(entropy, (1 / T_C - 1 / T_H) * x, rtol=1e-8)
    if n > 0:
        generators += 1
        efficiency = (qh - qc) / qh
        traffic = weight * np.abs(g(E_all))
        mean_distance = (traffic * np.abs(E_all - E0)).sum() / traffic.sum()
        assert np.isclose(efficiency, CARNOT / (1 + x / (A * n)), rtol=1e-9)
        assert efficiency <= CARNOT / (1 + mean_distance / A) + 1e-12
assert generators > 50

# Single-energy limit and linear loss of power close to E0.
f0 = occupation(E0, MU_H, T_H)
slope = f0 * (1 - f0) * (BETA_C - BETA_H)
for d in (0.1, 0.01, 0.001):
    n, qh, qc, x = box(d, d / 100)
    assert np.isclose((qh - qc) / qh, CARNOT / (1 + d / A), rtol=1e-4)
n, qh, qc, x = box(1e-4, 1e-6)
assert np.isclose(n / 1e-6 / 1e-4, slope, rtol=2e-3)

# A box centred on E0 consumes power; a displaced box can approach Carnot.
n, qh, qc, x = box(0.0, 0.002)
centred_shift = x / n
predicted_shift = -2 / ((1 - 2 * f0) * (BETA_C + BETA_H))
assert n < 0 and np.isclose(centred_shift, predicted_shift, rtol=5e-3)
centred_energy = E0 + centred_shift
box_width = 0.001
box_offset = best_offset(box, box_width)
n, qh, qc, x = box(box_offset, box_width)
box_efficiency = (qh - qc) / qh
assert np.isclose(box_offset, box_width / np.sqrt(12), rtol=0.02)
assert np.isclose(x / n, box_width / np.sqrt(3), rtol=0.02)
n, qh, qc, x = box(0.0004, box_width)
assert np.isclose(x / n, 0.0004 + box_width**2 / (12 * 0.0004), rtol=0.02)

# Refrigerator limit, approached from energies just below E0.
cop_carnot = T_C / (T_H - T_C)
cop_errors = []
for d in (0.002, 0.001):
    n, qh, qc, x = box(-d, d / 20)
    cop = -qc / (qc - qh)
    assert n < 0 and 0 < cop < cop_carnot
    cop_errors.append(cop_carnot - cop)
assert cop_errors[1] < 0.01 and np.isclose(cop_errors[0] / cop_errors[1], 2, rtol=0.01)

# Lorentzian integration and its narrow-width efficiency law.
def direct_current(E):
    return g(E) / (1 + ((E - E0 - 0.05) / 0.01) ** 2)


direct = quad(direct_current, -5, 5, points=[E0, E0 + 0.04, E0 + 0.05, E0 + 0.06],
              limit=400, epsabs=1e-13)[0]
assert np.isclose(lorentzian(0.05, 0.02)[0], direct, rtol=1e-6)
tail_integral = (quad(lambda E: g(E) / (E - E0), -8, E0, limit=200)[0]
                 + quad(lambda E: g(E) / (E - E0), E0, 8, limit=200)[0])
K_tail = tail_integral / slope
tiny_width = 1e-7
tiny_offset = best_offset(lorentzian, tiny_width)
n, qh, qc, x = lorentzian(tiny_offset, tiny_width)
assert np.isclose(x / n, 2 * np.sqrt(tiny_width * K_tail / (2 * np.pi)), rtol=0.01)
assert np.isclose(tiny_offset, np.sqrt(tiny_width * K_tail / (2 * np.pi)), rtol=0.02)


def rate_flows(level, charging, gamma):
    """Sequential tunnelling through states with 0, 1 or 2 electrons.
    Each lead has coupling gamma/2.  Return particles/s and hot heat in meV/s."""
    coupling = gamma / 2
    fh, fc = occupation(level, MU_H, T_H), occupation(level, MU_C, T_C)
    fh2 = occupation(level + charging, MU_H, T_H)
    fc2 = occupation(level + charging, MU_C, T_C)
    ratio1 = 2 * (fh + fc) / (2 - fh - fc)
    ratio2 = (fh2 + fc2) / (2 * (2 - fh2 - fc2))
    p0 = 1 / (1 + ratio1 + ratio1 * ratio2)
    p1, p2 = ratio1 * p0, ratio1 * ratio2 * p0
    first = coupling * (2 * fh * p0 - (1 - fh) * p1)
    second = coupling * (fh2 * p1 - 2 * (1 - fh2) * p2)
    to_rate = MEV / const.hbar
    heat = first * (level - MU_H) + second * (level + charging - MU_H)
    return (first + second) * to_rate, heat * to_rate


LANDAUER = 2 * MEV / const.h
rate_free = rate_flows(E0 + 0.05, 0.0, 1e-6)[0]
assert np.isclose(rate_free, LANDAUER * lorentzian(0.05, 1e-6)[0], rtol=2e-3)

# Rough InSb dot: box levels with a two-band nonparabolic dispersion.
mass_ratio, gap_meV, permittivity, sound_speed = 0.014, 235.0, 17.0, 2300.0
length_nm, side_nm = 80.0, 60.0


def dot_level(n_long, nonparabolic):
    k2 = np.pi**2 * ((n_long / length_nm) ** 2 + 2 / side_nm**2) * 1e18
    kinetic = const.hbar**2 * k2 / (2 * mass_ratio * const.m_e) / MEV
    if not nonparabolic:
        return kinetic
    return gap_meV / 2 * (np.sqrt(1 + 4 * kinetic / gap_meV) - 1)


spacing_parabolic = dot_level(2, False) - dot_level(1, False)
spacing = dot_level(2, True) - dot_level(1, True)
radius_nm = (3 * length_nm * side_nm**2 / (4 * np.pi)) ** (1 / 3)
charging = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity
                         * radius_nm * 1e-9) / MEV
example_offset, example_width = 0.05, 0.002
next_level_ratio = g(E0 + example_offset + spacing) / g(E0 + example_offset)
free_rate, free_heat = rate_flows(E0 + example_offset, 0.0, example_width)
coulomb_rate, coulomb_heat = rate_flows(E0 + example_offset, charging, example_width)
coulomb_efficiency = DELTA * coulomb_rate / coulomb_heat

# Four fully transmitted phonon modes, checked by the Bose integral.
# Higher modes are also thermally accessible here but are left out.  In a smooth
# wire they would raise the flow to the order of 100 pW and bring the efficiency
# down to about 0.001 %.
phonon_W = 4 * np.pi**2 * const.k**2 * (T_H**2 - T_C**2) / (6 * const.h)
bose = quad(lambda y: y * (1 / np.expm1(y * T_C / T_H) - 1 / np.expm1(y)), 0, 100)[0]
assert np.isclose(phonon_W, 4 * (const.k * T_C) ** 2 / const.h * bose, rtol=1e-7)
mode_threshold_K = np.pi * const.hbar * sound_speed / (side_nm * 1e-9 * const.k)

print(f"Hot and cold temperatures: {T_H:.1f}, {T_C:.1f} K")
print(f"Hot and cold potentials: {MU_H:.3f}, {MU_C:.3f} meV")
print(f"Thermal energies hot, cold: {KB*T_H:.5f}, {KB*T_C:.5f} meV")
print(f"Equal-occupation energy E0: {E0:.4f} meV = {E0*MEV:.4e} J")
print(f"Heat per electron at E0, hot and cold: {A:.4f}, {E0-MU_C:.4f} meV")
print(f"Common occupation at E0: {f0:.5f}")
print(f"Slope b of occupation difference at E0: {slope:.5f} per meV")
print(f"Carnot efficiency: {100*CARNOT:.2f} %")
print(f"Carnot refrigerator coefficient: {cop_carnot:.3f}")
print(f"Refrigerator shortfall at offset -0.001 meV: {cop_errors[1]:.5f}")
print(f"Random generators tested against bound: {generators} of 200")
print(f"Centred 0.002 meV box, mean transported energy: {centred_energy:.5f} meV")
print(f"Centred narrow-box limit of that energy: {E0+predicted_shift:.5f} meV")
print(f"Box of width {box_width:.3f} meV, best offset: {box_offset:.6f} meV")
print(f"Same box, best efficiency: {100*box_efficiency:.3f} %")
print(f"Lorentzian tail length K: {K_tail:.5f} meV")
print(f"Resonance full width for next rows: {example_width:.4f} meV")
for d in (0.2, 0.1, 0.05, 0.02, 0.01):
    n, qh, qc, x = lorentzian(d, example_width)
    current_pA = const.e * LANDAUER * n * 1e12
    power_fW = MEV * LANDAUER * (qh - qc) * 1e15
    print(f"Offset {d:.3f} meV: I={current_pA:.4f} pA, P={power_fW:.5f} fW, "
          f"efficiency={100*(qh-qc)/qh:.3f} %")
for width in (0.0002, 0.002, 0.02):
    d = best_offset(lorentzian, width)
    n, qh, qc, x = lorentzian(d, width)
    assert 0 < (qh - qc) / qh < CARNOT
    print(f"Full width {width:.4f} meV: best offset={d:.5f} meV, "
          f"efficiency={100*(qh-qc)/qh:.3f} %")
n, qh, qc, x = lorentzian(example_offset, example_width)
electron_heat_W = MEV * LANDAUER * qh
power_W = MEV * LANDAUER * (qh - qc)
print(f"Rough InSb mass ratio, gap: {mass_ratio:.3f}, {gap_meV:.0f} meV")
print(f"Rough relative permittivity, sound speed: {permittivity:.0f}, {sound_speed:.0f} m/s")
print(f"Dot length and side: {length_nm:.0f}, {side_nm:.0f} nm")
print(f"Level spacing, parabolic: {spacing_parabolic:.2f} meV")
print(f"Level spacing, nonparabolic: {spacing:.2f} meV")
print(f"Next-level/first-level occupation difference: {next_level_ratio:.2e}")
print(f"Equivalent sphere radius: {radius_nm:.2f} nm")
print(f"Charging energy estimate: {charging:.3f} meV")
print(f"Neglected-effect rows use offset: {example_offset:.3f} meV")
print(f"Current ratio with/without charging: {coulomb_rate/free_rate:.4f}")
print(f"Sequential efficiency with charging: {100*coulomb_efficiency:.3f} %")
print(f"Electronic heat drawn from hot side: {electron_heat_W*1e15:.4f} fW")
print(f"Four-mode phonon heat flow: {phonon_W*1e12:.3f} pW")
print(f"Four-mode phonon/electronic heat ratio: {phonon_W/electron_heat_W:.1f}")
print(f"Efficiency including heat of only four phonon modes: {100*power_W/(electron_heat_W+phonon_W):.5f} %")
print(f"Estimated threshold of higher phonon modes: {mode_threshold_K:.2f} K")
print("PASS")
```

It prints:

```
Hot and cold temperatures: 2.0, 1.0 K
Hot and cold potentials: 0.000, 0.200 meV
Thermal energies hot, cold: 0.17235, 0.08617 meV
Equal-occupation energy E0: 0.4000 meV = 6.4087e-23 J
Heat per electron at E0, hot and cold: 0.4000, 0.2000 meV
Common occupation at E0: 0.08941
Slope b of occupation difference at E0: 0.47238 per meV
Carnot efficiency: 50.00 %
Carnot refrigerator coefficient: 1.000
Refrigerator shortfall at offset -0.001 meV: 0.00500
Random generators tested against bound: 123 of 200
Centred 0.002 meV box, mean transported energy: 0.26008 meV
Centred narrow-box limit of that energy: 0.26008 meV
Box of width 0.001 meV, best offset: 0.000289 meV
Same box, best efficiency: 49.928 %
Lorentzian tail length K: 1.46735 meV
Resonance full width for next rows: 0.0020 meV
Offset 0.200 meV: I=4.8661 pA, P=0.97322 fW, efficiency=33.028 %
Offset 0.100 meV: I=5.2846 pA, P=1.05692 fW, efficiency=39.447 %
Offset 0.050 meV: I=3.8095 pA, P=0.76190 fW, efficiency=43.320 %
Offset 0.020 meV: I=1.8033 pA, P=0.36065 fW, efficiency=44.682 %
Offset 0.010 meV: I=0.8785 pA, P=0.17569 fW, efficiency=42.661 %
Full width 0.0002 meV: best offset=0.00701 meV, efficiency=48.308 %
Full width 0.0020 meV: best offset=0.02342 meV, efficiency=44.746 %
Full width 0.0200 meV: best offset=0.08824 meV, efficiency=34.034 %
Rough InSb mass ratio, gap: 0.014, 235 meV
Rough relative permittivity, sound speed: 17, 2300 m/s
Dot length and side: 80, 60 nm
Level spacing, parabolic: 12.59 meV
Level spacing, nonparabolic: 10.53 meV
Next-level/first-level occupation difference: 1.34e-26
Equivalent sphere radius: 40.97 nm
Charging energy estimate: 2.068 meV
Neglected-effect rows use offset: 0.050 meV
Current ratio with/without charging: 0.9432
Sequential efficiency with charging: 44.444 %
Electronic heat drawn from hot side: 1.7588 fW
Four-mode phonon heat flow: 5.679 pW
Four-mode phonon/electronic heat ratio: 3228.7
Efficiency including heat of only four phonon modes: 0.01341 %
Estimated threshold of higher phonon modes: 0.92 K
PASS
```
